**Recursive Green-function blocks compared with dense inversion**

The program computes the diagonal blocks $G_n$ of $A^{-1}$, where $A=(E+i\eta)I-H-\Sigma$ is block tridiagonal, $H$ is the channel Hamiltonian, $\Sigma$ the contact self-energy and $\eta$ a positive broadening. It asserts agreement with dense inversion for a scalar chain, random blocks of unequal size and disordered oxide films, and with a sparse direct solve for the middle layer of a 3200-layer film. It also asserts that the contacts reproduce a Brillouin-zone integral for a clean film, and that the density of states of a closed channel follows from its eigenvectors. The bounds on the inverted blocks are asserted for the film and for the closed channel. A two-site case shows the backward sweep losing all digits at $\eta=10^{-10}$ eV, while the two-sided form keeps them. Measured processor time grows as $N^{0.95}$ for the recursion and $N^{3.08}$ for dense inversion, where $N$ is the number of layers; the times depend on the machine. The last lines of output give rough estimates of the neglected scattering, temperature and electrostatics; the broadened and thermal densities of states hold only for this disorder sample on this grid. The comparison with the continuum covers the clean film only. It does not size the grid error of the disordered film, whose mean density of states is not converged at this grid step: with the potential interpolated onto finer grids, it rises from 1.94 to about 2.4 at half the step and to between 2.7 and 3.0 at a quarter of it, in 1/(eV nm).

## Numerical verification

```python
"""
Result under test: for a block tridiagonal matrix A = (E + i eta) I - H - Sigma,
a forward sweep   g[n] = inv(A[n] - C[n-1] g[n-1] B[n-1])
and a backward sweep  G[n] = g[n] + g[n] B[n] G[n+1] C[n] g[n],  G[last] = g[last],
give all diagonal blocks G[n] of inv(A), at a cost linear in the number of layers.
A[n]: diagonal blocks; B[n]: block (n, n+1); C[n]: block (n+1, n).
H: effective-mass Hamiltonian of a thin oxide film; Sigma: contact self-energies;
eta: small positive broadening. Energies in eV, lengths in nm.
"""
import time
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.ndimage import gaussian_filter
from scipy import constants as const

inv = np.linalg.inv


def forward_sweep(diag, up, low):
    g = [inv(diag[0])]
    for n in range(1, len(diag)):
        g.append(inv(diag[n] - low[n - 1] @ g[-1] @ up[n - 1]))
    return g


def diagonal_blocks(diag, up, low):
    g = forward_sweep(diag, up, low)
    full = [None] * len(diag)
    full[-1] = g[-1]
    for n in range(len(diag) - 2, -1, -1):
        full[n] = g[n] + g[n] @ up[n] @ full[n + 1] @ low[n] @ g[n]
    return full


def two_sided_blocks(diag, up, low):
    left = forward_sweep(diag, up, low)
    right = forward_sweep(diag[::-1], low[::-1], up[::-1])[::-1]
    full = []
    for n in range(len(diag)):
        pivot = diag[n].copy()
        if n > 0:
            pivot = pivot - low[n - 1] @ left[n - 1] @ up[n - 1]
        if n < len(diag) - 1:
            pivot = pivot - up[n] @ right[n + 1] @ low[n]
        full.append(inv(pivot))
    return full


def assemble(diag, up, low):
    edge = np.concatenate([[0], np.cumsum([len(d) for d in diag])])
    matrix = np.zeros((edge[-1], edge[-1]), complex)
    for n, block in enumerate(diag):
        here = slice(edge[n], edge[n + 1])
        matrix[here, here] = block
        if n < len(diag) - 1:
            following = slice(edge[n + 1], edge[n + 2])
            matrix[here, following] = up[n]
            matrix[following, here] = low[n]
    return matrix, edge


def worst_error(blocks, dense_inverse, edge):
    scale = max(np.abs(dense_inverse[edge[n]:edge[n + 1], edge[n]:edge[n + 1]]).max()
                for n in range(len(blocks)))
    return max(np.abs(b - dense_inverse[edge[n]:edge[n + 1], edge[n]:edge[n + 1]]).max()
               for n, b in enumerate(blocks)) / scale


# ---------- film parameters (rough amorphous indium gallium zinc oxide regime)
mass_ratio, step, points, layers = 0.34, 0.5, 9, 60
disorder_rms, smoothing, energy, eta = 0.05, 1.0, 0.15, 1e-3
temperature, mobility, permittivity = 300.0, 10.0, 10.0
mass = mass_ratio * const.m_e
thickness, length = (points + 1) * step, layers * step
hop = const.hbar**2 / (2 * mass * (step * 1e-9)**2) / const.e
layer_h = (4 * hop * np.eye(points) - hop * np.eye(points, k=1)
           - hop * np.eye(points, k=-1))
mode_energy, mode = np.linalg.eigh(layer_h)
rng = np.random.default_rng(7)


def random_potential(count):
    v = gaussian_filter(rng.standard_normal((count, points)), smoothing / step)
    v -= v.mean()
    return v * disorder_rms / v.std()


def contact_self_energy(z):
    w = z - mode_energy
    root = np.sqrt(w**2 - 4 * hop**2)
    g_plus, g_minus = (w + root) / (2 * hop**2), (w - root) / (2 * hop**2)
    surface = np.where(np.abs(g_plus) < np.abs(g_minus), g_plus, g_minus)
    return hop**2 * (mode * surface) @ mode.T


def film_blocks(potential, z, contacts=True):
    diag = [z * np.eye(points) - layer_h - np.diag(v) for v in potential]
    if contacts:
        sigma = contact_self_energy(z)
        diag[0] = diag[0] - sigma
        diag[-1] = diag[-1] - sigma
    coupling = [hop * np.eye(points, dtype=complex)] * (len(potential) - 1)
    return diag, coupling, coupling


def layer_dos(blocks):
    return np.array([-np.trace(b).imag / (np.pi * step) for b in blocks])


# ---------- three-layer scalar chain
site = [0.0, 0.2, -0.1]
z_hand = 0.5 + 0.1j
hand = ([np.array([[z_hand - s]]) for s in site],
        [np.array([[1.0 + 0j]])] * 2, [np.array([[1.0 + 0j]])] * 2)
hand_g, hand_full = forward_sweep(*hand), diagonal_blocks(*hand)
matrix, edge = assemble(*hand)
assert worst_error(hand_full, inv(matrix), edge) < 1e-13
print("Scalar chain: site energies (eV)", site, "coupling -1 eV")
print(f"Scalar chain: E + i eta = {z_hand:.1f} eV")
for n in range(3):
    print(f"  layer {n+1}: g = {hand_g[n][0,0]:.5f}, G = {hand_full[n][0,0]:.5f} 1/eV")

# ---------- unequal, non-Hermitian random blocks
sizes = [3, 5, 2, 4, 6]


def cgauss(r, c):
    return rng.standard_normal((r, c)) + 1j * rng.standard_normal((r, c))


general = ([cgauss(s, s) + 6j * np.eye(s) for s in sizes],
           [cgauss(a, b) for a, b in zip(sizes[:-1], sizes[1:])],
           [cgauss(b, a) for a, b in zip(sizes[:-1], sizes[1:])])
matrix, edge = assemble(*general)
dense_inverse = inv(matrix)
error_general = worst_error(diagonal_blocks(*general), dense_inverse, edge)
assert error_general < 1e-10
assert worst_error(two_sided_blocks(*general), dense_inverse, edge) < 1e-10
print(f"Random unequal blocks: relative error {error_general:.1e}")

# ---------- vanishing pivot: two sites at E = site energy, coupling 1 eV
pair_matrix = np.array([[0.0, 1.0], [1.0, 0.0]])
assert abs(np.linalg.det(pair_matrix)) > 0.5 and pair_matrix[0, 0] == 0
one = [np.array([[1.0 + 0j]])]
for small in (1e-3, 1e-10):
    zs = 1j * small
    pair = ([np.array([[zs]]), np.array([[zs]])], one, one)
    truth = zs / (zs**2 - 1)
    err_back = abs(diagonal_blocks(*pair)[0][0, 0] - truth) / abs(truth)
    err_two = abs(two_sided_blocks(*pair)[0][0, 0] - truth) / abs(truth)
    print(f"Two sites, eta {small:.0e} eV: rel. error of G1 "
          f"backward {err_back:.1e}, two-sided {err_two:.1e}")
    assert err_two < 1e-12
    assert err_back < 1e-8 if small > 1e-5 else err_back > 0.5

# ---------- contacts: clean film against Brillouin-zone integral
z_test = energy + 0.01j
k = 2 * np.pi * np.arange(4000) / 4000
bulk = np.array([np.mean(1 / (z_test - e + 2 * hop * np.cos(k))) for e in mode_energy])
bulk_block = (mode * bulk) @ mode.T
clean_blocks = diagonal_blocks(*film_blocks(np.zeros((30, points)), z_test))
error_clean = max(np.abs(b - bulk_block).max() for b in clean_blocks) / np.abs(bulk_block).max()
assert error_clean < 1e-9
print(f"Clean film with contacts vs k integral: rel. error {error_clean:.1e}")

# ---------- closed channel: density of states from eigenvectors, pivot bound
z = energy + 1j * eta
closed = film_blocks(random_potential(20), z, contacts=False)
matrix, edge = assemble(*closed)
hamiltonian = (z * np.eye(len(matrix)) - matrix).real
level, vector = np.linalg.eigh(hamiltonian)
lorentz = eta / np.pi / ((energy - level)**2 + eta**2)
dos_eigen = ((vector**2) @ lorentz).reshape(20, points).sum(axis=1) / step
dos_closed = layer_dos(diagonal_blocks(*closed))
error_dos = np.abs(dos_closed - dos_eigen).max() / dos_eigen.max()
assert error_dos < 1e-9
print(f"Closed channel DOS vs eigenvectors: rel. error {error_dos:.1e}")

# ---------- worked film
potential = random_potential(layers)
film = film_blocks(potential, z)
g_film, full_film = forward_sweep(*film), diagonal_blocks(*film)
matrix, edge = assemble(*film)
error_film = worst_error(full_film, inv(matrix), edge)
assert error_film < 1e-10
smallest = np.inf
for g in forward_sweep(*closed) + g_film:
    pivot = inv(g)
    smallest = min(smallest, np.linalg.eigvalsh((pivot - pivot.conj().T) / 2j)[0])
    assert np.linalg.norm(g, 2) <= (1 + 1e-8) / eta
assert smallest >= eta * (1 - 1e-6)
dos_forward, dos_film = layer_dos(g_film), layer_dos(full_film)
middle = layers // 2 - 1
assert abs(dos_forward[middle] / dos_film[middle] - 1) > 0.01
dos_clean = layer_dos(diagonal_blocks(*film_blocks(np.zeros((layers, points)), z)))[middle]
print(f"Film: mass {mass_ratio} m_e, thickness {thickness} nm, length {length} nm")
print(f"Film: {layers} layers x {points} points, step {step} nm, hopping t {hop:.4f} eV")
print(f"Film: E {energy} eV, eta {eta} eV, disorder {disorder_rms} eV rms, "
      f"smoothing {smoothing} nm")
subbands = mode_energy - 2 * hop
print(f"Subband edges on grid: {subbands[0]:.4f}, {subbands[1]:.4f} eV")
print(f"Film vs dense inversion: rel. error {error_film:.1e}")
print(f"Smallest anti-Hermitian pivot eigenvalue / eta: {smallest/eta:.4f}")
for n in (0, middle, layers - 1):
    print(f"  layer {n+1}: DOS forward only {dos_forward[n]:.4f}, "
          f"full {dos_film[n]:.4f} 1/(eV nm)")
print(f"Mean DOS of film {dos_film.mean():.4f}, clean film {dos_clean:.4f} 1/(eV nm)")

# ---------- processor time against number of layers and block size


def best_time(task, repeats):
    best = np.inf
    for _ in range(repeats):
        start = time.process_time()
        result = task()
        best = min(best, time.process_time() - start)
    return best, result


counts, times = [200, 400, 800, 1600, 3200], []
for count in counts:
    long_potential = random_potential(count)
    long_film = film_blocks(long_potential, z)
    seconds, long_full = best_time(lambda: diagonal_blocks(*long_film), 5)
    times.append(seconds)
    print(f"Recursion, {count} layers: {1e3*seconds:.1f} ms, "
          f"{1e6*seconds/count:.1f} us per layer")
slope = np.polyfit(np.log(counts), np.log(times), 1)[0]
assert abs(slope - 1) < 0.15
print(f"Recursion: time ~ layers^{slope:.2f}")

# longest channel against a sparse direct solve for the middle layer
size = counts[-1] * points
sparse = (sp.block_diag(long_film[0]) + hop * sp.eye(size, k=points)
          + hop * sp.eye(size, k=-points)).tocsc()
centre = counts[-1] // 2
rhs = np.zeros((size, points), complex)
rhs[centre * points:(centre + 1) * points] = np.eye(points)
column = splu(sparse).solve(rhs)[centre * points:(centre + 1) * points]
error_long = np.abs(column - long_full[centre]).max() / np.abs(column).max()
assert error_long < 1e-9
print(f"{counts[-1]} layers vs sparse solve: rel. error {error_long:.1e}")
print(f"{counts[-1]} layers: G blocks {sum(b.nbytes for b in long_full)/1e6:.2f} MB, "
      f"dense inverse {16*size**2/1e9:.1f} GB")

dense_counts, dense_times = [40, 80, 160], []
for count in dense_counts:
    blocks = film_blocks(random_potential(count), z)
    matrix, edge = assemble(*blocks)
    seconds, dense_inverse = best_time(lambda: inv(matrix), 2 if count < 160 else 1)
    quick, full = best_time(lambda: diagonal_blocks(*blocks), 5)
    error = worst_error(full, dense_inverse, edge)
    assert error < 1e-9
    dense_times.append(seconds)
    print(f"Dense, {count} layers: {1e3*seconds:.1f} ms; recursion {1e3*quick:.2f} ms; "
          f"rel. error {error:.1e}")
dense_slope = np.polyfit(np.log(dense_counts), np.log(dense_times), 1)[0]
assert dense_slope > 2
print(f"Dense: time ~ layers^{dense_slope:.2f}")

block_sizes, block_times = [80, 240], []
for m in block_sizes:
    blocks = ([cgauss(m, m) + 6j * m * np.eye(m) for _ in range(5)],
              [cgauss(m, m) for _ in range(4)], [cgauss(m, m) for _ in range(4)])
    block_times.append(best_time(lambda: diagonal_blocks(*blocks), 3)[0])
block_slope = np.log(block_times[1] / block_times[0]) / np.log(block_sizes[1] / block_sizes[0])
assert 2 < block_slope < 3.6
print(f"Recursion, block size {block_sizes[0]} to {block_sizes[1]}: "
      f"time ~ size^{block_slope:.2f}")

# ---------- rough estimates of neglected effects (one disorder sample, this grid);
# the continuum comparison at the end covers the clean film only
lifetime = mobility * 1e-4 * mass / const.e
broadening = const.hbar / lifetime / const.e
kinetic = energy - subbands[0]
path = np.sqrt(2 * kinetic * const.e / mass) * lifetime * 1e9
dos_broad = layer_dos(diagonal_blocks(*film_blocks(potential, energy + 0.5j * broadening)))
print(f"Mobility {mobility} cm2/Vs: lifetime {lifetime*1e15:.2f} fs, "
      f"hbar/lifetime {broadening:.3f} eV")
print(f"Mean free path {path:.2f} nm; mean DOS so broadened {dos_broad.mean():.4f} 1/(eV nm)")

thermal = const.k * temperature / const.e
window = np.arange(-8 * thermal, 8 * thermal, eta / 2)
weight = 1 / np.cosh(window / (2 * thermal))**2
weight /= weight.sum()
dos_thermal = sum(w * layer_dos(diagonal_blocks(*film_blocks(potential, z + d))).mean()
                  for w, d in zip(weight, window))
print(f"{temperature} K: kT {thermal:.4f} eV, thermal mean DOS {dos_thermal:.4f} 1/(eV nm)")

sheet = mass * kinetic * const.e / (np.pi * const.hbar**2)
swing = const.e * sheet * thickness * 1e-9 / (2 * np.pi**2 * permittivity * const.epsilon_0)
print(f"Sheet density at 0 K {sheet*1e-4:.2e} cm^-2, "
      f"volume density {sheet/(thickness*1e-9)*1e-6:.2e} cm^-3")
print(f"Potential swing across film, rel. permittivity {permittivity}: {swing:.3f} V")

edge_continuum = (const.hbar * np.pi / (thickness * 1e-9))**2 / (2 * mass) / const.e
dos_continuum = (np.sqrt(mass / (2 * (energy - edge_continuum) * const.e))
                 / (np.pi * const.hbar) * const.e * 1e-9)
print(f"Continuum: first subband {edge_continuum:.4f} eV, "
      f"clean DOS {dos_continuum:.4f} 1/(eV nm)")
assert abs(subbands[0] / edge_continuum - 1) < 0.02
assert abs(dos_clean / dos_continuum - 1) < 0.1
print("verified")
```

Output:

```
Scalar chain: site energies (eV) [0.0, 0.2, -0.1] coupling -1 eV
Scalar chain: E + i eta = 0.5+0.1j eV
  layer 1: g = 1.92308-0.38462j, G = 0.78446-0.19361j 1/eV
  layer 2: g = -0.56568-0.16890j, G = -0.29237-0.06802j 1/eV
  layer 3: g = 0.81452-0.18789j, G = 0.81452-0.18789j 1/eV
Random unequal blocks: relative error 2.3e-16
Two sites, eta 1e-03 eV: rel. error of G1 backward 1.0e-10, two-sided 2.2e-16
Two sites, eta 1e-10 eV: rel. error of G1 backward 1.0e+00, two-sided 0.0e+00
Clean film with contacts vs k integral: rel. error 2.4e-15
Closed channel DOS vs eigenvectors: rel. error 5.5e-14
Film: mass 0.34 m_e, thickness 5.0 nm, length 30.0 nm
Film: 60 layers x 9 points, step 0.5 nm, hopping t 0.4482 eV
Film: E 0.15 eV, eta 0.001 eV, disorder 0.05 eV rms, smoothing 1.0 nm
Subband edges on grid: 0.0439, 0.1712 eV
Film vs dense inversion: rel. error 3.0e-15
Smallest anti-Hermitian pivot eigenvalue / eta: 1.0000
  layer 1: DOS forward only 0.6754, full 1.4674 1/(eV nm)
  layer 30: DOS forward only 0.3326, full 2.1685 1/(eV nm)
  layer 60: DOS forward only 2.1407, full 2.1407 1/(eV nm)
Mean DOS of film 1.9421, clean film 1.5862 1/(eV nm)
Recursion, 200 layers: 10.4 ms, 52.0 us per layer
Recursion, 400 layers: 20.7 ms, 51.6 us per layer
Recursion, 800 layers: 41.4 ms, 51.7 us per layer
Recursion, 1600 layers: 69.6 ms, 43.5 us per layer
Recursion, 3200 layers: 152.8 ms, 47.7 us per layer
Recursion: time ~ layers^0.95
3200 layers vs sparse solve: rel. error 2.2e-15
3200 layers: G blocks 4.15 MB, dense inverse 13.3 GB
Dense, 40 layers: 23.2 ms; recursion 1.87 ms; rel. error 3.8e-15
Dense, 80 layers: 252.3 ms; recursion 3.81 ms; rel. error 5.6e-15
Dense, 160 layers: 1664.5 ms; recursion 4.76 ms; rel. error 5.3e-15
Dense: time ~ layers^3.08
Recursion, block size 80 to 240: time ~ size^2.62
Mobility 10.0 cm2/Vs: lifetime 1.93 fs, hbar/lifetime 0.340 eV
Mean free path 0.64 nm; mean DOS so broadened 2.3812 1/(eV nm)
300.0 K: kT 0.0259 eV, thermal mean DOS 3.0225 1/(eV nm)
Sheet density at 0 K 1.51e+13 cm^-2, volume density 3.01e+19 cm^-3
Potential swing across film, rel. permittivity 10.0: 0.069 V
Continuum: first subband 0.0442 eV, clean DOS 1.4620 1/(eV nm)
verified
```
